# Finding a pair potential from a crystal's cohesive-energy curve by lattice inversion: verification in Python

```python
# Chen-Moebius lattice inversion.
# Result under test: if E(x) = 1/2 sum_u r(u) phi(sqrt(u) x), then
# phi(x) = 2 sum_{u in S} I(u) E(sqrt(u) x), with sum_{v w = u} I(v) r(w) = delta(u,1).
# x: nearest-neighbour distance; u: squared distance ratio; r(u): shell occupancy;
# Z = r(1); S: multiplicative closure of the shells; L_p = sum r(u) u^(-p/2);
# p*: root of L_p = 2Z; bound sum |I(u)| u^(-p/2) <= 1/(2Z - L_p) for p > p*.
# Coefficients use integer shell formulas; energies use explicit Cartesian sites.
import heapq
from fractions import Fraction as Fr
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 20
NCUT, NBIG = 150, 3000
names = ["fcc", "hcp", "bcc", "sc"]

# ---- shells from integer arithmetic
squares = np.zeros(2 * NBIG + 1, dtype=np.int64)
squares[0] = 1
for i in range(1, int((2 * NBIG) ** 0.5) + 1):
    squares[i * i] = 2
r3 = np.convolve(np.convolve(squares, squares)[:2 * NBIG + 1], squares)[:2 * NBIG + 1]
shells = {
    "fcc": {Fr(n): int(r3[2 * n]) for n in range(1, NCUT + 1) if r3[2 * n]},
    "sc": {Fr(n): int(r3[n]) for n in range(1, NCUT + 1) if r3[n]},
    "bcc": {Fr(m, 3): int(r3[m]) for m in range(1, 3 * NCUT + 1)
            if r3[m] and (m % 8 == 3 or m % 4 == 0)},
}
hcp_count = {}
for l in range(-16, 17):
    for i in range(-17, 18):
        for j in range(-17, 18):
            m = 3 * (i * i + i * j + j * j) + 2 * l * l + (3 * (i + j) + 1 if l % 2 else 0)
            if 0 < m <= 3 * NCUT:
                hcp_count[m] = hcp_count.get(m, 0) + 1
shells["hcp"] = {Fr(m, 3): c for m, c in hcp_count.items()}
Z = {n: shells[n][Fr(1)] for n in names}

# ---- Cartesian sites at unit nearest-neighbour distance
s3 = np.sqrt(3.0)
cells = {
    "fcc": np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2.0),
    "bcc": np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / s3,
    "sc": np.eye(3),
    "hcp": np.array([[1, 0, 0], [0.5, s3 / 2, 0], [0, 0, np.sqrt(8 / 3)]]),
}
basis = {n: np.zeros((1, 3)) for n in names}
basis["hcp"] = np.array([[0, 0, 0], np.array([1 / 3, 1 / 3, 1 / 2]) @ cells["hcp"]])


def points(cell, radius):
    nmax = int(np.ceil(radius * np.linalg.norm(np.linalg.inv(cell), axis=0).max())) + 2
    g = np.arange(-nmax, nmax + 1)
    return np.array(np.meshgrid(g, g, g)).reshape(3, -1).T @ cell


cart, dual, cell_volume = {}, {}, {}
for n in names:
    pts = points(cells[n], NCUT ** 0.5)
    d2 = np.concatenate([((pts + t) ** 2).sum(1) for t in basis[n]])
    d2 = d2[(d2 > 1e-8) & (d2 < NCUT + 1e-6)]
    cart[n] = np.unique(np.round(3 * d2, 8) / 3, return_counts=True)
    keys = sorted(shells[n])
    assert len(keys) == len(cart[n][0])
    assert np.allclose([float(k) for k in keys], cart[n][0], atol=1e-8)
    assert [shells[n][k] for k in keys] == list(cart[n][1])
    K = points(np.linalg.inv(cells[n]).T, 12 ** 0.5)
    k2 = (K ** 2).sum(1)
    keep = (k2 > 1e-8) & (k2 < 12)
    factor = np.cos(2 * np.pi * K[keep] @ basis[n].T).sum(1)
    uniq, index = np.unique(np.round(k2[keep], 12), return_inverse=True)
    dual[n] = (uniq, np.bincount(index.ravel(), weights=factor))
    cell_volume[n] = abs(np.linalg.det(cells[n]))

empty = [n for n in range(1, NCUT + 1) if Fr(n) not in shells["fcc"]]
assert empty == sorted(4 ** a * (8 * b + 7) // 2 for a in range(1, 5) for b in range(12)
                       if 4 ** a * (8 * b + 7) <= 2 * NCUT)


# ---- heap recursion for the inverse coefficients
def invert(shell, cutoff):
    gens = sorted(u for u in shell if u > 1)
    z = shell[Fr(1)]
    acc, heap, inv = {Fr(1): Fr(0)}, [Fr(1)], {}
    while heap:
        u = heapq.heappop(heap)
        inv[u] = Fr(1, z) if u == 1 else -acc[u] / z
        for g in gens:
            w = u * g
            if w > cutoff:
                break
            if w not in acc:
                acc[w] = Fr(0)
                heapq.heappush(heap, w)
            acc[w] += inv[u] * shell[g]
    return inv


I = {n: invert(shells[n], NCUT) for n in names}
coef = {n: (np.array([float(u) for u in I[n]]), np.array([float(c) for c in I[n].values()]))
        for n in names}
assert sorted(I["fcc"]) == [Fr(n) for n in range(1, NCUT + 1)]
assert Fr(7) not in I["sc"] and Fr(16, 9) in I["bcc"] and Fr(16, 9) not in shells["bcc"]
for n in names:   # dense matrix inverse of the dilation operator
    el = [u for u in sorted(I[n]) if u <= 22]
    M = np.array([[shells[n].get(a / b, 0) for b in el] for a in el], float)
    ref = np.array([[float(I[n].get(a / b, 0)) for b in el] for a in el])
    assert np.abs(np.linalg.inv(M) - ref).max() < 1e-10
rf = lambda k: shells["fcc"].get(Fr(k), 0)
for q in (2, 3, 5, 7, 11):
    assert I["fcc"][Fr(q)] == Fr(-rf(q), 144)
    for w in (2, 3, 5, 7, 11):
        if w > q:
            assert I["fcc"][Fr(q * w)] == Fr(-rf(q * w), 144) + Fr(2 * rf(q) * rf(w), 1728)


# ---- lattice sums by theta-function splitting
def lattice_sum(n, p):
    s = mp.mpf(p) / 2
    v = cell_volume[n]
    tot = -1 / s + len(basis[n]) / v / (s - 1.5)
    tot += sum(int(c) * mp.expint(1 - s, mp.pi * float(d)) for d, c in zip(*cart[n]) if d < 12.5)
    tot += sum(float(c) / v * mp.expint(s - 0.5, mp.pi * float(k))
               for k, c in zip(*dual[n]) if abs(c) > 1e-9)
    return float(mp.pi ** s / mp.gamma(s) * tot)


pstar = {}
for n in names:
    assert abs(lattice_sum(n, 12) - (cart[n][1] * cart[n][0] ** -6.0).sum()) < 1e-8
    pstar[n] = brentq(lambda p: lattice_sum(n, p) - 2 * Z[n], 3.5, 8, xtol=1e-8)
    p = pstar[n] + 0.5
    assert (np.abs(coef[n][1]) * coef[n][0] ** (-p / 2)).sum() < 1 / (2 * Z[n] - lattice_sum(n, p))
r_big = r3[::2].astype(float)
I_big, acc = np.zeros(NBIG + 1), np.zeros(NBIG + 1)
for d in range(1, NBIG + 1):
    I_big[d] = 1 / r_big[1] if d == 1 else -acc[d] / r_big[1]
    acc[2 * d::d] += I_big[d] * r_big[2:NBIG // d + 1]
assert np.allclose(I_big[1:NCUT + 1], coef["fcc"][1], atol=1e-11)
nn = np.arange(1, NBIG + 1, dtype=float)
L6, L12, L45 = (lattice_sum("fcc", p) for p in (6, 12, 4.5))
continuum_tail = 4 * np.pi / cell_volume["fcc"] / (3 * NBIG ** 1.5)
assert abs((r_big[1:] * nn ** -3).sum() + continuum_tail - L6) < 1e-6
abs_sum = (np.abs(I_big[1:]) * nn ** -2.25).sum()
assert abs_sum < 1 / (24 - L45)
power = {}
for p, L in ((6, L6), (12, L12)):
    total = (I_big[1:] * nn ** (-p / 2)).sum()
    bound = NBIG ** (-(p - 4.5) / 2) / (24 - L45)
    assert abs(total - 1 / L) < bound + 1e-11
    power[p] = (L, 1 / L, total, bound)


# ---- inversion and forward sums
def phi_from(n, energy, r, mask=None):
    u, c = coef[n]
    if mask is not None:
        u, c = u[mask], c[mask]
    return 2 * (c * energy(np.sqrt(u) * r)).sum()


def pair_energy(n, phi, x):
    return 0.5 * sum(c * phi(np.sqrt(d) * x) for d, c in zip(*cart[n]))


D, alpha, r_e = 0.3, 1.5, 2.8
morse = lambda r: D * (np.exp(-2 * alpha * (r - r_e)) - 2 * np.exp(-alpha * (r - r_e)))
morse_E = lambda n: (lambda x: 0.5 * morse(np.outer(x, np.sqrt(cart[n][0]))) @ cart[n][1])
morse_err = max(abs(phi_from(n, morse_E(n), r) - morse(r)) for n in names for r in (2.4, 2.8, 3.5))
assert morse_err < 1e-9
open_err = {}
for n in ("fcc", "bcc"):
    real = np.array([u in shells[n] for u in I[n]])
    open_err[n] = phi_from(n, morse_E(n), r_e, real) - morse(r_e)
assert abs(open_err["fcc"]) > 1e-6 and abs(open_err["bcc"]) > 1e-2

E0, r0, ell = 4.0, 1.5, 0.3
rose = lambda rws: -E0 * (1 + (rws - r0) / ell) * np.exp(-(rws - r0) / ell)
kappa = {n: (4 * np.pi * len(basis[n]) / (3 * cell_volume[n])) ** (1 / 3) for n in names}
phi_rose = {n: (lambda r, n=n: phi_from(n, lambda x: rose(x / kappa[n]), r)) for n in names}
trip_err = max(abs(pair_energy(n, phi_rose[n], kappa[n] * w) - rose(w))
               for n in names for w in (1.3, 1.5, 2.0))
assert trip_err < 1e-9
V0 = 4 * np.pi * r0 ** 3 / 3
E_of_V = lambda V: pair_energy("fcc", phi_rose["fcc"], kappa["fcc"] * (3 * V / (4 * np.pi)) ** (1 / 3))
h = 1e-3 * V0
B_pair = V0 * (E_of_V(V0 + h) - 2 * E_of_V(V0) + E_of_V(V0 - h)) / h ** 2
B_formula = E0 / (12 * np.pi * r0 * ell ** 2)
assert abs(B_pair / B_formula - 1) < 1e-4
grid = np.linspace(2.0, 5.0, 61)
curve = {n: np.array([phi_rose[n](r) for r in grid]) for n in names}
well, gap, cross = {}, {}, {}
for n in names:
    k = int(curve[n].argmin())
    assert 0 < k < len(grid) - 1
    res = minimize_scalar(phi_rose[n], bounds=(grid[k - 1], grid[k + 1]), method="bounded",
                          options={"xatol": 1e-8})
    well[n] = (res.x, res.fun)
    gap[n] = np.abs(curve[n] - curve["fcc"]).max()
    cross[n] = pair_energy(n, phi_rose["fcc"], kappa[n] * r0)
assert gap["hcp"] > 1e-6 and gap["bcc"] > 1e-3 and gap["sc"] > 1e-2

A, xi, P, Q, d0 = 0.1, 1.5, 10.0, 3.0, 2.5


def moment_E(n):
    near = cart[n][0] < 60.5
    t, c = np.sqrt(cart[n][0][near]), cart[n][1][near]

    def energy(x):
        y = np.outer(x, t) / d0 - 1
        return A * np.exp(-P * y) @ c - xi * np.sqrt(np.exp(-2 * Q * y) @ c)
    return energy


mb = {n: moment_E(n) for n in names}
for n in ("fcc", "bcc"):
    back = pair_energy(n, lambda r: phi_from(n, mb[n], r), d0)
    assert abs(back - mb[n](np.array([d0]))[0]) < 1e-8
far = 50.0
ratio = {n: phi_from(n, mb[n], far) / phi_from("fcc", mb["fcc"], far) for n in names}
for n in names:
    assert abs(ratio[n] / np.sqrt(12 / Z[n]) - 1) < 1e-3
assert abs(phi_from("fcc", mb["fcc"], far) / (-2 * xi / 12 ** 0.5 * np.exp(-Q * (far / d0 - 1))) - 1) < 1e-3
phi_mb = {n: phi_from(n, mb[n], 3.0) for n in names}
assert abs(phi_mb["bcc"] - phi_mb["fcc"]) > 1e-3 and abs(phi_mb["sc"] - phi_mb["fcc"]) > 1e-3

# ---- output
print(f"cutoff u <= {NCUT}; long fcc series n <= {NBIG} (u, r, I dimensionless)")
for a in range(1, 17, 4):
    print("fcc n:r:I  " + "  ".join(f"{k}:{rf(k)}:{I['fcc'][Fr(k)]}" for k in range(a, a + 4)))
print("fcc empty shells:", empty[:5])
for n in names[1:]:
    items = [f"{u}:{shells[n].get(u, 0)}:{I[n][u]}" for u in sorted(I[n])[:8]]
    print(f"{n} u:r:I  " + "  ".join(items[:4]))
    print(f"{n} u:r:I  " + "  ".join(items[4:]))
for n in names:
    print(f"{n}: Z={Z[n]} shells={len(shells[n])} size S={len(I[n])} p*={pstar[n]:.4f} kappa={kappa[n]:.5f}")
print(f"fcc L_4.5={L45:.5f}  sum|I|n^-2.25={abs_sum:.5f}  bound={1 / (24 - L45):.5f}")
for p, (L, inv, total, bound) in power.items():
    print(f"fcc p={p}: L={L:.6f} 1/L={inv:.9f} sum I={total:.9f} bound={bound:.1e}")
print(f"Morse D={D} eV alpha={alpha} 1/A r_e={r_e} A; max recovery error {morse_err:.1e} eV")
print(f"Morse error at r_e without closure: fcc {open_err['fcc']:.3e} eV, bcc {open_err['bcc']:.4f} eV")
print(f"Rose E0={E0} eV r0={r0} A l={ell} A V0={V0:.4f} A^3")
gpa = constants.e * 1e30 / 1e9
print(f"B formula {B_formula:.5f} eV/A^3 = {B_formula * gpa:.2f} GPa; pair sum {B_pair:.5f} eV/A^3")
print(f"Rose max round-trip error {trip_err:.1e} eV")
x0 = kappa["fcc"] * r0
for k in range(1, 5):
    e = rose(np.sqrt(k) * r0)
    print(f"fcc x0 term n={k}: E={e:.5f} eV  2*I*E={2 * float(I['fcc'][Fr(k)]) * e:.5f} eV")
print(f"fcc phi(x0)={phi_rose['fcc'](x0):.5f} eV")
for n in names:
    print(f"Rose {n}: x0={kappa[n] * r0:.4f} A r_min={well[n][0]:.4f} A "
          f"phi_min={well[n][1]:.5f} eV phi(3 A)={phi_rose[n](3.0):.5f} eV")
for n in names[1:]:
    print(f"{n}: max|phi-phi_fcc| on 2-5 A {gap[n]:.5f} eV; E(V0) with phi_fcc {cross[n]:.5f} eV")
print(f"second moment A={A} eV xi={xi} eV P={P} Q={Q} d0={d0} A")
for n in names:
    print(f"2nd moment {n}: E(d0)={mb[n](np.array([d0]))[0]:.5f} eV phi(3 A)={phi_mb[n]:.5f} eV "
          f"ratio({far:.0f} A)={ratio[n]:.5f} sqrt(12/Z)={np.sqrt(12 / Z[n]):.5f}")
print("checks complete")
```

It prints:

```
cutoff u <= 150; long fcc series n <= 3000 (u, r, I dimensionless)
fcc n:r:I  1:12:1/12  2:6:-1/24  3:24:-1/6  4:12:-1/16
fcc n:r:I  5:24:-1/6  6:8:1/9  7:48:-1/3  8:6:1/32
fcc n:r:I  9:36:1/12  10:24:0  11:24:-1/6  12:24:7/72
fcc n:r:I  13:72:-1/2  14:0:1/3  15:48:1/3  16:12:-1/64
fcc empty shells: [14, 30, 46, 56, 62]
hcp u:r:I  1:12:1/12  2:6:-1/24  8/3:2:-1/72  3:18:-1/8
hcp u:r:I  11/3:12:-1/12  4:6:-1/48  5:12:-1/12  16/3:0:1/72
bcc u:r:I  1:8:1/8  4/3:6:-3/32  16/9:0:9/128  64/27:0:-27/512
bcc u:r:I  8/3:12:-3/16  256/81:0:81/2048  32/9:0:9/32  11/3:24:-3/8
sc u:r:I  1:6:1/6  2:12:-1/3  3:8:-2/9  4:6:1/2
sc u:r:I  5:24:-2/3  6:24:2/9  8:12:-1  9:30:-29/54
fcc: Z=12 shells=139 size S=150 p*=4.0845 kappa=1.80940
hcp: Z=12 shells=328 size S=754 p*=4.0845 kappa=1.80940
bcc: Z=8 shells=150 size S=631 p*=4.7229 kappa=1.75888
sc: Z=6 shells=127 size S=141 p*=4.5790 kappa=1.61199
fcc L_4.5=19.68046  sum|I|n^-2.25=0.13809  bound=0.23151
fcc p=6: L=14.453921 1/L=0.069185379 sum I=0.069185380 bound=5.7e-04
fcc p=12: L=12.131880 1/L=0.082427454 sum I=0.082427454 bound=2.1e-14
Morse D=0.3 eV alpha=1.5 1/A r_e=2.8 A; max recovery error 2.6e-15 eV
Morse error at r_e without closure: fcc 2.398e-05 eV, bcc 0.1255 eV
Rose E0=4.0 eV r0=1.5 A l=0.3 A V0=14.1372 A^3
B formula 0.78595 eV/A^3 = 125.92 GPa; pair sum 0.78595 eV/A^3
Rose max round-trip error 5.8e-15 eV
fcc x0 term n=1: E=-4.00000 eV  2*I*E=-0.66667 eV
fcc x0 term n=2: E=-1.54845 eV  2*I*E=0.12904 eV
fcc x0 term n=3: E=-0.47956 eV  2*I*E=0.15985 eV
fcc x0 term n=4: E=-0.16171 eV  2*I*E=0.02021 eV
fcc phi(x0)=-0.33683 eV
Rose fcc: x0=2.7141 A r_min=3.0120 A phi_min=-0.43279 eV phi(3 A)=-0.43268 eV
Rose hcp: x0=2.7141 A r_min=3.0119 A phi_min=-0.43277 eV phi(3 A)=-0.43266 eV
Rose bcc: x0=2.6383 A r_min=3.0121 A phi_min=-0.43607 eV phi(3 A)=-0.43596 eV
Rose sc: x0=2.4180 A r_min=2.8615 A phi_min=-0.58316 eV phi(3 A)=-0.56434 eV
hcp: max|phi-phi_fcc| on 2-5 A 0.00064 eV; E(V0) with phi_fcc -3.99990 eV
bcc: max|phi-phi_fcc| on 2-5 A 0.00961 eV; E(V0) with phi_fcc -3.98322 eV
sc: max|phi-phi_fcc| on 2-5 A 0.31748 eV; E(V0) with phi_fcc -3.11062 eV
second moment A=0.1 eV xi=1.5 eV P=10.0 Q=3.0 d0=2.5 A
2nd moment fcc: E(d0)=-4.16483 eV phi(3 A)=-0.31271 eV ratio(50 A)=1.00000 sqrt(12/Z)=1.00000
2nd moment hcp: E(d0)=-4.16505 eV phi(3 A)=-0.31273 eV ratio(50 A)=1.00000 sqrt(12/Z)=1.00000
2nd moment bcc: E(d0)=-3.99181 eV phi(3 A)=-0.31095 eV ratio(50 A)=1.22466 sqrt(12/Z)=1.22474
2nd moment sc: E(d0)=-3.38635 eV phi(3 A)=-0.33329 eV ratio(50 A)=1.41421 sqrt(12/Z)=1.41421
checks complete
```
